# Quadratic field correction to a hafnia switching barrier at fixed cell: verification in Python

```python
# Result under test: at fixed cell vectors the switching barrier in a field E is
#   dF(E) = dF(0) - V*(P_s - P_i)*E - (1/2)*eps0*V*(chi_s - chi_i)*E**2 + O(E**3)
# i = initial minimum, s = saddle, V = cell volume, P = polarization along E,
# chi = electronic + ionic static susceptibility at fixed strain. At the saddle
# chi includes the negative response of the unstable direction.
# Model coordinates (dimensionless): q switching amplitude, s nonpolar mode,
# w second polar mode. Energies in eV per cell, E in MV/cm, P in uC/cm2.
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.optimize import fsolve, minimize, minimize_scalar

# ---- units and round model parameters ----
to_eV = 1e-27 * 1e-2 * 1e8 / const.e       # nm3 * uC/cm2 * MV/cm -> eV
eps0 = const.epsilon_0 * 1e8 / 1e-2        # uC/cm2 per MV/cm
volume = 0.134                             # nm3
well = 0.45                                # eV, bare double-well height
k_s, g_s = 2.5, 0.5                        # eV, nonpolar stiffness, coupling
k_w_well, k_w_saddle = 1.0, 0.6            # eV, second polar mode stiffness
c_qw = 0.1                                 # eV, coupling of polar modes
P0, a_P, P_w = 50.0, 0.1, 35.0             # uC/cm2, dimensionless, uC/cm2
chi_e_well, chi_e_saddle = 3.6, 4.0        # electronic susceptibility
field, temperature = 3.0, 300.0            # MV/cm, K
kT = const.k * temperature / const.e

# ---- enthalpy; tilt makes the saddle polar in one of the tests ----
q, s, w, E, tilt = sp.symbols("q s w E tilt", real=True)
coords = (q, s, w)
U = (well*(q**2 - 1)**2 + k_s*s**2/2 + g_s*s*(q**2 - 1)
     + (k_w_saddle + (k_w_well - k_w_saddle)*q**2)*w**2/2
     + c_qw*q*w*(1 - q**2) + tilt*(q**3/3 - q))
P_ion = P0*q*(1 + a_P*(1 - q**2)) + P_w*w
chi_e = chi_e_saddle + (chi_e_well - chi_e_saddle)*q**2
F = U - to_eV*volume*(P_ion*E + eps0*chi_e*E**2/2)
args = (q, s, w, E, tilt)
energy = sp.lambdify(args, F, "numpy")
gradient = sp.lambdify(args, [sp.diff(F, x) for x in coords], "numpy")
hessian = sp.lambdify(args, sp.hessian(F, coords), "numpy")
pol = sp.lambdify(coords, P_ion, "numpy")
pol_slope = sp.lambdify(coords, [sp.diff(P_ion, x) for x in coords], "numpy")
chi_electronic = sp.lambdify(coords, chi_e, "numpy")


def stationary(guess, E_val=0.0, t=0.0):
    x = fsolve(lambda y: gradient(*y, E_val, t), guess, xtol=1e-13)
    assert np.max(np.abs(gradient(*x, E_val, t))) < 1e-9
    return x


def susceptibility(x, t=0.0, clamp_q=False):
    first = 1 if clamp_q else 0
    K = np.array(hessian(*x, 0.0, t), dtype=float)[first:, first:]
    p = np.array(pol_slope(*x), dtype=float)[first:]
    return chi_electronic(*x) + to_eV*volume/eps0 * p @ np.linalg.solve(K, p)


# ---- independent road: barrier from energies only ----
def relaxed_energy(q_val, E_val, t=0.0):
    res = minimize(lambda y: energy(q_val, y[0], y[1], E_val, t),
                   [0.1, 0.0], method="BFGS", options={"gtol": 1e-7})
    return float(res.fun)


def direct_barrier(E_val, t=0.0, side=-1):
    bounds = (-1.4, -0.6) if side < 0 else (0.6, 1.4)
    opts = {"xatol": 1e-7}
    low = minimize_scalar(lambda y: relaxed_energy(y, E_val, t),
                          bounds=bounds, method="bounded", options=opts)
    top = minimize_scalar(lambda y: -relaxed_energy(y, E_val, t),
                          bounds=(-0.55, 0.55), method="bounded", options=opts)
    return -top.fun - low.fun


# ---- test: linear and quadratic coefficients, nonpolar and polar saddle ----
step = 0.2
coefficient_rows = []
for t in (0.0, 0.15):
    x_i = stationary([-1.0, 0.0, 0.0], t=t)
    x_s = stationary([-0.05 if t else 0.0, 0.2, 0.0], t=t)
    assert np.all(np.linalg.eigvalsh(hessian(*x_i, 0.0, t)) > 0)
    assert np.sum(np.linalg.eigvalsh(hessian(*x_s, 0.0, t)) < 0) == 1
    plus, zero, minus = [direct_barrier(e, t) for e in (step, 0.0, -step)]
    lin_num = (plus - minus)/(2*step)
    quad_num = (plus + minus - 2*zero)/(2*step**2)
    lin_th = -to_eV*volume*(pol(*x_s) - pol(*x_i))
    quad_th = -to_eV*volume*eps0*(susceptibility(x_s, t)
                                  - susceptibility(x_i, t))/2
    assert abs(lin_num/lin_th - 1) < 2e-3     # cubic term of the difference
    assert abs(quad_num/quad_th - 1) < 5e-3   # quartic term and rounding
    coefficient_rows.append((t, pol(*x_s), lin_num, lin_th, quad_num, quad_th))

# ---- symmetric example ----
x_i = stationary([-1.0, 0.0, 0.0])
x_s = stationary([0.0, 0.2, 0.0])
chi_i, chi_s = susceptibility(x_i), susceptibility(x_s)
chi_clamped = susceptibility(x_s, clamp_q=True)
barrier0 = energy(*x_s, 0.0, 0.0) - energy(*x_i, 0.0, 0.0)
delta_P = pol(*x_s) - pol(*x_i)
lin = -to_eV*volume*delta_P
quad = -to_eV*volume*eps0*(chi_s - chi_i)/2
quad_clamped = -to_eV*volume*eps0*(chi_clamped - chi_i)/2

# clamped response from the energy at fixed q = 0
curv = (relaxed_energy(0.0, 1.0) + relaxed_energy(0.0, -1.0)
        - 2*relaxed_energy(0.0, 0.0))
chi_clamped_num = -curv/(to_eV*volume*eps0)
assert abs(chi_clamped_num/chi_clamped - 1) < 1e-4
assert chi_s < chi_clamped

# comparison at several fields
table = []
for e in (1.0, 2.0, 3.0, 4.0):
    table.append((e, barrier0 + lin*e, barrier0 + lin*e + quad*e**2,
                  direct_barrier(e)))
full = direct_barrier(field)
with_quad = barrier0 + lin*field + quad*field**2
with_clamped = barrier0 + lin*field + quad_clamped*field**2
assert abs(full - with_quad) < 0.3*abs(full - barrier0 - lin*field)
assert abs(full - with_quad) < 0.3*abs(full - with_clamped)

# remainder must grow as the cube of the field
rest = [direct_barrier(e) - barrier0 - lin*e - quad*e**2 for e in (0.5, 1.0)]
cubic_ratio = rest[1]/rest[0]
assert abs(cubic_ratio - 8) < 1.0             # next order is still visible

# reverse barrier at E equals forward barrier at -E
reverse = direct_barrier(field, side=1)
assert abs(reverse - direct_barrier(-field)) < 1e-7


# one-mode law, barrier from polynomial roots; energies in units of B
def one_mode_barrier(f):
    roots = np.sort(np.roots([4.0, 0.0, -4.0, -f]).real)
    val = (roots**2 - 1)**2 - f*roots
    return val[1] - val[0]


f = 0.02
one_mode = (one_mode_barrier(f) + one_mode_barrier(-f) - 2)/(2*f**2)
assert abs(one_mode - 3/16) < 1e-4

# spinodal: gradient and Hessian determinant vanish together
def spinodal_equations(y):
    return list(gradient(*y, 0.0)) + [np.linalg.det(hessian(*y, 0.0))]


spin = fsolve(spinodal_equations, [-0.58, 0.13, 0.5, 13.0])
assert np.max(np.abs(spinodal_equations(spin))) < 1e-8
E_spin = spin[3]
grid = np.arange(-1.1, -0.1, 0.01)
for factor, has_barrier in ((0.97, True), (1.03, False)):
    profile = np.array([relaxed_energy(x, factor*E_spin) for x in grid])
    assert bool(np.any(np.diff(profile) > 0)) == has_barrier

# ---- sizes of neglected effects (rough or trial inputs) ----
breakdown = 4.0                               # MV/cm
stiffness, strain, piezo = 400e9, 0.01, 1.0   # Pa, 1, C/m2
strain_energy = 0.5*stiffness*strain**2*volume*1e-27/const.e
chi_strain = piezo**2/(stiffness*const.epsilon_0)
xi_E = stationary(x_i, field)
xs_E = stationary(x_s, field)


def det_ratio(a, b, e):
    return abs(np.linalg.det(hessian(*a, e, 0.0))
               / np.linalg.det(hessian(*b, e, 0.0)))


prefactor_shift = -0.5*kT*np.log(det_ratio(xi_E, xs_E, field)
                                 / det_ratio(x_i, x_s, 0.0))
K_s = np.array(hessian(*x_s, 0.0, 0.0), dtype=float)
K_react = K_s[0, 0] - K_s[0, 1:] @ np.linalg.solve(K_s[1:, 1:], K_s[1:, 0])
assert K_react < 0
shift_O = 0.05                                # nm, four oxygen atoms per cell
inertia = 4*16*const.atomic_mass*(shift_O*1e-9)**2
omega = np.sqrt(-K_react*const.e/inertia)
T_cross = const.hbar*omega/(2*np.pi*const.k)
wigner = 1 + (const.hbar*omega/(const.k*temperature))**2/24
film, dead, eps_dead = 10.0, 0.5, 25.0        # nm, nm, relative permittivity
E_dep = P0*dead/(eps0*(eps_dead*film + (1 + chi_i)*dead))
wall = 0.1                                    # J/m2, trial value
wall_cost = wall*4*volume**(2/3)*1e-18/const.e
cells = film**3/volume

# ---- output ----
print(f"cell volume {volume} nm3; P0 {P0} uC/cm2; T {temperature} K")
print(f"bare well {well} eV; k_s {k_s} eV; g_s {g_s} eV")
print(f"k_w well {k_w_well} eV, saddle {k_w_saddle} eV; c_qw {c_qw} eV")
print(f"a_P {a_P}; P_w {P_w} uC/cm2")
print(f"chi_el initial {chi_e_well}, saddle {chi_e_saddle}")
print(f"V*P*E unit factor {to_eV:.6f} eV per nm3 uC/cm2 MV/cm")
print(f"eps0 {eps0:.5f} uC/cm2 per MV/cm")
print(f"saddle nonpolar amplitude s {x_s[1]:.3f}")
print(f"zero-field barrier {barrier0:.4f} eV per cell")
print(f"P_s - P_i {delta_P:.2f} uC/cm2")
print(f"chi initial {chi_i:.3f}")
print(f"chi saddle, full {chi_s:.3f}")
print(f"chi saddle, q clamped {chi_clamped:.3f}; from energy {chi_clamped_num:.3f}")
print(f"reaction-coordinate part of chi saddle {chi_s-chi_clamped:.3f}")
print(f"reaction stiffness at saddle {K_react:.4f} eV")
print(f"delta chi, full {chi_s-chi_i:.3f}; clamped {chi_clamped-chi_i:.3f}")
print(f"linear coefficient {1e3*lin:.3f} meV/(MV/cm)")
print(f"quadratic coefficient {1e3*quad:.4f} meV/(MV/cm)^2")
print("coefficient tests: meV/(MV/cm) and meV/(MV/cm)^2")
for t, ps, ln, lt, qn, qt in coefficient_rows:
    print(f" tilt {t} eV, P_s {ps:.2f} uC/cm2")
    print(f"  linear: direct {1e3*ln:.3f}, formula {1e3*lt:.3f}")
    print(f"  quadratic: direct {1e3*qn:.4f}, formula {1e3*qt:.4f}")
print("E (MV/cm); barrier (eV): linear, quadratic, full")
for e, b1, b2, b3 in table:
    print(f" {e:.1f}; {b1:.5f}, {b2:.5f}, {b3:.5f}")
print(f"example field {field} MV/cm")
print(f"linear term {1e3*lin*field:.2f} meV")
print(f"quadratic term {1e3*quad*field**2:.3f} meV")
print(f"clamped-q quadratic term {1e3*quad_clamped*field**2:.3f} meV")
print(f"full minus quadratic barrier {1e3*(full-with_quad):.3f} meV")
print(f"kT {1e3*kT:.2f} meV; rate factor {np.exp(-quad*field**2/kT):.3f}")
print(f"reverse barrier {reverse:.5f} eV")
print(f"remainder ratio on doubling E {cubic_ratio:.2f}")
print(f"one-mode quadratic coefficient {one_mode:.5f} (units 1/B)")
print(f"spinodal field {E_spin:.2f} MV/cm")
print(f"rough breakdown {breakdown} MV/cm; E/breakdown {field/breakdown:.2f}")
print(f"rough C {stiffness/1e9:.0f} GPa, strain {strain}, e {piezo} C/m2")
print(f"strain energy {1e3*strain_energy:.1f} meV; strain chi {chi_strain:.2f}")
print(f"prefactor determinant shift {1e3*prefactor_shift:.2f} meV")
print(f"rough O displacement {shift_O} nm; 4 O atoms of 16 u")
print(f"tunnelling crossover {T_cross:.0f} K; Wigner factor {wigner:.3f}")
print(f"film {film} nm; dead layer {dead} nm, permittivity {eps_dead}")
print(f"depolarizing field {E_dep:.2f} MV/cm")
print(f"trial wall energy {wall} J/m2; one-cell side cost {wall_cost:.2f} eV")
print(f"10 nm cube: {cells:.0f} cells; coherent barrier {cells*full:.0f} eV")
print("every check passed")
```

Output:

```
cell volume 0.134 nm3; P0 50.0 uC/cm2; T 300.0 K
bare well 0.45 eV; k_s 2.5 eV; g_s 0.5 eV
k_w well 1.0 eV, saddle 0.6 eV; c_qw 0.1 eV
a_P 0.1; P_w 35.0 uC/cm2
chi_el initial 3.6, saddle 4.0
V*P*E unit factor 0.006242 eV per nm3 uC/cm2 MV/cm
eps0 0.08854 uC/cm2 per MV/cm
saddle nonpolar amplitude s 0.200
zero-field barrier 0.4000 eV per cell
P_s - P_i 50.00 uC/cm2
chi initial 21.774
chi saddle, full 9.161
chi saddle, q clamped 23.285; from energy 23.285
reaction-coordinate part of chi saddle -14.124
reaction stiffness at saddle -1.6167 eV
delta chi, full -12.613; clamped 1.511
linear coefficient -41.818 meV/(MV/cm)
quadratic coefficient 0.4670 meV/(MV/cm)^2
coefficient tests: meV/(MV/cm) and meV/(MV/cm)^2
 tilt 0.0 eV, P_s 0.00 uC/cm2
  linear: direct -41.818, formula -41.818
  quadratic: direct 0.4671, formula 0.4670
 tilt 0.15 eV, P_s -4.57 uC/cm2
  linear: direct -37.998, formula -37.998
  quadratic: direct 0.5046, formula 0.5046
E (MV/cm); barrier (eV): linear, quadratic, full
 1.0; 0.35818, 0.35865, 0.35866
 2.0; 0.31636, 0.31823, 0.31832
 3.0; 0.27455, 0.27875, 0.27906
 4.0; 0.23273, 0.24020, 0.24100
example field 3.0 MV/cm
linear term -125.45 meV
quadratic term 4.203 meV
clamped-q quadratic term -0.504 meV
full minus quadratic barrier 0.311 meV
kT 25.85 meV; rate factor 0.850
reverse barrier 0.52948 eV
remainder ratio on doubling E 8.36
one-mode quadratic coefficient 0.18750 (units 1/B)
spinodal field 12.89 MV/cm
rough breakdown 4.0 MV/cm; E/breakdown 0.75
rough C 400 GPa, strain 0.01, e 1.0 C/m2
strain energy 16.7 meV; strain chi 0.28
prefactor determinant shift 2.00 meV
rough O displacement 0.05 nm; 4 O atoms of 16 u
tunnelling crossover 38 K; Wigner factor 1.026
film 10.0 nm; dead layer 0.5 nm, permittivity 25.0
depolarizing field 1.08 MV/cm
trial wall energy 0.1 J/m2; one-cell side cost 0.65 eV
10 nm cube: 7463 cells; coherent barrier 2083 eV
every check passed
```
